# Step-Flow Speed with Finite Symmetric Attachment and Desorption: a program that tests the result

```python
"""
Result under test: for an equally spaced train of steps with the same finite
attachment coefficient k on both sides, the perfect-sink speed is divided by
    1 + (D/(k xs)) tanh(L/(2 xs)),     xs = sqrt(D tau).
D: adatom diffusivity; tau: mean time before desorption; L: terrace width;
k: net attachment velocity per step side; excess: F tau - n_eq, where F is the
arrival rate per area and n_eq the equilibrium adatom density;
site_area: crystal area added per attached atom.
Internal quantities are SI or dimensionless, except some energies in eV and the
pressure in Torr; printed units are labelled.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded


def divisor(D, tau, L, k):
    xs = np.sqrt(D * tau)
    return 1 + D / (k * xs) * np.tanh(L / (2 * xs))


def formula_flux(D, tau, L, k, excess):
    """Atoms per step length and time, both sides together."""
    xs = np.sqrt(D * tau)
    perfect = 2 * excess * D / xs * np.tanh(L / (2 * xs))
    return perfect / divisor(D, tau, L, k)


def formula_density(x, D, tau, L, k, excess):
    """Density above equilibrium; x is measured from the terrace centre."""
    xs = np.sqrt(D * tau)
    a = L / (2 * xs)
    lam = D / (k * xs)
    return excess * (1 - np.cosh(x / xs) / (np.cosh(a) + lam * np.sinh(a)))


def hopping_balance(D, tau, L, k_left, k_right, excess, cells=4000):
    """Finite-volume balance of arrival, hopping, desorption and attachment.
    Returns the two edge fluxes and the cell densities above equilibrium."""
    h = L / cells
    hop = D / h
    g_left = 1 / (h / (2 * D) + 1 / k_left)
    g_right = 1 / (h / (2 * D) + 1 / k_right)
    bands = np.zeros((3, cells))
    bands[0, 1:] = -hop
    bands[2, :-1] = -hop
    bands[1] = h / tau + 2 * hop
    bands[1, 0] += g_left - hop
    bands[1, -1] += g_right - hop
    u = solve_banded((1, 1), bands, np.full(cells, h * excess / tau))
    return g_left * u[0], g_right * u[-1], u


def moving_flux(width, k_left, k_right, excess, n_eq, drift):
    """Total step flux in the frame of a moving train, units D = tau = xs = 1.
    The terrace is 0 < x < width and the steps move towards +x."""
    root = np.sqrt(drift**2 + 4)
    r = np.array([(-drift + root) / 2, (-drift - root) / 2])
    e = np.exp(r * width)
    carried = drift * (excess + n_eq)
    matrix = np.array([r + drift - k_left, -e * (r + drift + k_right)])
    rhs = np.array([k_left * excess - carried, k_right * excess + carried])
    amp = np.linalg.solve(matrix, rhs)
    return k_left * (excess + amp.sum()) + k_right * (excess + amp @ e)


# Speed, divisor and density profile against the hopping balance
worst = 0.0
for D, tau, L, k in [(1, 1, 1, 0.3), (2, 0.5, 4, 2), (0.7, 3, 0.8, 0.1),
                     (1.5, 2, 9, 0.6)]:
    left, right, u = hopping_balance(D, tau, L, k, k, 1.3)
    sink = sum(hopping_balance(D, tau, L, np.inf, np.inf, 1.3)[:2])
    errors = [(left + right) / formula_flux(D, tau, L, k, 1.3) - 1,
              sink / (left + right) / divisor(D, tau, L, k) - 1,
              (u[1999] + u[2000]) / 2
              / formula_density(0, D, tau, L, k, 1.3) - 1,
              left / k / formula_density(L / 2, D, tau, L, k, 1.3) - 1]
    worst = max(worst, np.max(np.abs(errors)))
    lost = quad(lambda x: (1.3 - formula_density(x, D, tau, L, k, 1.3)) / tau,
                -L / 2, L / 2)[0]
    assert abs(lost / formula_flux(D, tau, L, k, 1.3) - 1) < 1e-8
    # attachment adds a series resistance 1/(2 k excess) for every L and D
    added = 1 / (left + right) - 1 / sink
    assert abs(added * 2 * k * 1.3 - 1) < 1e-4
assert worst < 2e-5  # second-order discretization error

# Narrow terraces: D cancels; wide terraces: the width cancels
for D in (1.0, 5.0):
    narrow = [sum(hopping_balance(D, 1, 0.01, q, q, 1)[:2])
              for q in (np.inf, 0.005)]
    assert abs(narrow[0] / narrow[1] - (1 + 0.01 / (2 * 0.005))) < 2e-4
for L in (16.0, 24.0):
    wide = [sum(hopping_balance(1, 1, L, q, q, 1)[:2]) for q in (np.inf, 0.5)]
    assert abs(wide[0] / wide[1] - (1 + 1 / 0.5)) < 1e-4

# Moving frame: check at rest, then parity of the response to step motion
rest = moving_flux(1.4, 0.3, 0.9, 1, 20, 0)
assert abs(rest / sum(hopping_balance(1, 1, 1.4, 0.3, 0.9, 1)[:2]) - 1) < 1e-5
parity = []
for kl, kr in ((0.5, 0.5), (0.3, 0.9)):
    base = moving_flux(1.4, kl, kr, 1, 20, 0)
    d1, d2 = [moving_flux(1.4, kl, kr, 1, 20, p) - base for p in (1e-3, 2e-3)]
    parity.append(d2 / d1)
assert abs(parity[0] - 4) < 0.01
assert abs(parity[1] - 2) < 0.05

# Rough inputs for hot Cu(111); the blocked-step k is hypothetical
T = 1200.0
D = 4e-7
tau = 1e-3
n_eq = 1e16
S = 1.05
L = 20e-6
k = 0.01
spacing = 0.256e-9
atom_mass = 63.5 * const.atomic_mass
sublimation_eV = 3.5
step_energy_eV = 0.1
melting_T = 1360.0

kT = const.k * T
kT_eV = kT / const.e
site_area = np.sqrt(3) / 2 * spacing**2
xs = np.sqrt(D * tau)
a = L / (2 * xs)
excess = (S - 1) * n_eq
F = S * n_eq / tau
torr = const.atm / 760
pressure = F * np.sqrt(2 * np.pi * atom_mass * kT) / torr
factor = divisor(D, tau, L, k)
v = site_area * formula_flux(D, tau, L, k, excess)
v_sink = site_area * formula_flux(D, tau, L, np.inf, excess)
v_hop = site_area * sum(hopping_balance(D, tau, L, k, k, excess)[:2])
assert abs(v_hop / v - 1) < 1e-5
k_free = D / spacing
k_half = D / xs * np.tanh(a)
half_flux = sum(hopping_balance(D, tau, L, k_half, k_half, excess)[:2])
assert abs(site_area * half_flux / v_sink - 0.5) < 1e-5
barrier = kT_eV * np.log(k_free / k)
centre = formula_density(0, D, tau, L, k, excess)
edge = formula_density(L / 2, D, tau, L, k, excess)
net_supply = site_area * L * excess / tau

# Neglected effects for these same numbers
v_asym = site_area * sum(hopping_balance(D, tau, L, k / 2, 1.5 * k, excess)[:2])
pair = {q: sum(sum(hopping_balance(D, tau, w, q, q, excess)[:2]) / 2
               for w in (L / 2, 1.5 * L)) for q in (k, np.inf)}
pair_factor = pair[np.inf] / pair[k]
assert divisor(D, tau, L / 2, k) < pair_factor < divisor(D, tau, 1.5 * L, k)
k_red = k * xs / D
still = moving_flux(L / xs, k_red, k_red, excess, n_eq, 0)
drift = site_area * still
for _ in range(5):
    drift = site_area * moving_flux(L / xs, k_red, k_red, excess, n_eq, drift)
motion_shift = drift / (site_area * still) - 1
S_centre = 1 + centre / n_eq
line_energy = step_energy_eV * const.e / spacing
nucleus = np.pi * line_energy**2 * site_area / (kT * np.log(S_centre))
log_nuclei = (np.log10(D * (n_eq + centre)**2 * L**2 * L / v)
              - nucleus / (kT * np.log(10)))
T_cancel = 1 / (1 / T - const.k * np.log(S) / (sublimation_eV * const.e))

print(f"Largest relative error, formula vs hopping balance: {worst:.1e}")
print(f"Flux-change ratio on doubling drift, equal k: {parity[0]:.4f}")
print(f"Flux-change ratio on doubling drift, unequal k: {parity[1]:.4f}")
print("INPUTS (rough hot Cu(111) regime; blocked-step k hypothetical)")
print(f"Temperature: {T:.0f} K; kT: {kT_eV:.4f} eV")
print(f"D: {D*1e4:.1e} cm2/s; tau: {tau*1e3:.1f} ms")
print(f"n_eq: {n_eq*1e-4:.1e} cm^-2; F tau/n_eq: {S:.2f}")
print(f"L: {L*1e6:.1f} um; blocked-step k: {k*100:.1f} cm/s")
print(f"Atomic spacing: {spacing*1e9:.3f} nm; site area: {site_area*1e18:.5f} nm2")
print("RESULTS")
print(f"xs: {xs*1e6:.2f} um; L/(2xs): {a:.4f}; tanh: {np.tanh(a):.5f}")
print(f"Excess F tau - n_eq: {excess*1e-4:.2e} cm^-2")
print(f"Arrival flux F: {F*1e-4:.3e} cm^-2 s^-1")
print(f"Equivalent vapour pressure at T: {pressure:.2e} Torr")
print(f"D/(k xs): {D/(k*xs):.4f}; kinetic length D/k: {D/k*1e6:.2f} um")
print(f"Speed divisor, blocked step: {factor:.5f}")
print(f"Perfect-sink speed: {v_sink*1e9:.2f} nm/s")
print(f"Finite-k speed, formula: {v*1e9:.2f} nm/s")
print(f"Finite-k speed, hopping balance: {v_hop*1e9:.2f} nm/s")
print(f"Finite-k speed converted: {v*60e6:.3f} um/min")
print(f"Centre density excess / n_eq: {centre/n_eq:.5f}")
print(f"Edge density excess / n_eq: {edge/n_eq:.5f}")
print(f"Speed / full net-supply speed, perfect sink: {v_sink/net_supply:.4f}")
print(f"Speed / full net-supply speed, finite k: {v/net_supply:.4f}")
print(f"k that halves the speed: {k_half*100:.4f} cm/s")
print(f"Hopping scale D/spacing, well above the thermal attachment velocity: {k_free*100:.3e} cm/s")
print(f"Divisor minus 1 if k were D/spacing: {divisor(D,tau,L,k_free)-1:.2e}")
print(f"kT ln(D/(k spacing)), an overestimate of the extra barrier: {barrier:.3f} eV")
for width in (2e-6, 20e-6, 200e-6):
    print(f"Divisor at L = {width*1e6:.0f} um: {divisor(D,tau,width,k):.4f}")
print(f"Narrow-limit estimate at L = 2 um: {1+2e-6/(2*k*tau):.4f}")
print(f"Wide-limit divisor: {1+D/(k*xs):.4f}")
print("NEGLECTED EFFECTS")
print(f"Side coefficients {k*50:.1f} and {k*150:.1f} cm/s, speed: {v_asym*1e9:.2f} nm/s")
print(f"Speed change from these unequal sides, while the spacing stays equal: {100*(v_asym/v-1):.2f} %")
print(f"Divisor, alternating {L*5e5:.0f} and {L*1.5e6:.0f} um terraces: {pair_factor:.4f}")
print(f"Step-motion parameter v xs/D: {v*xs/D:.2e}")
print(f"Relative speed shift from step motion, equal k on both sides only: {motion_shift:.1e}")
print(f"Time for a step to cross one terrace: {L/v:.1f} s")
print(f"Equilibrium adatom coverage: {n_eq*site_area:.2e}")
print(f"Assumed step energy: {step_energy_eV:.2f} eV per atomic spacing")
print(f"Island nucleation barrier at centre: {nucleus/const.e:.2f} eV")
print(f"log10(expected islands per L x L per crossing), uncertain by a few units: {log_nuclei:.0f}")
print(f"Assumed sublimation energy: {sublimation_eV:.1f} eV")
print(f"Heating that cancels the supersaturation: {T_cancel-T:.2f} K")
print(f"T / rough melting temperature ({melting_T:.0f} K): {T/melting_T:.2f}")
print("success")
```

Output:

```
Largest relative error, formula vs hopping balance: 1.3e-07
Flux-change ratio on doubling drift, equal k: 4.0000
Flux-change ratio on doubling drift, unequal k: 1.9993
INPUTS (rough hot Cu(111) regime; blocked-step k hypothetical)
Temperature: 1200 K; kT: 0.1034 eV
D: 4.0e-03 cm2/s; tau: 1.0 ms
n_eq: 1.0e+12 cm^-2; F tau/n_eq: 1.05
L: 20.0 um; blocked-step k: 1.0 cm/s
Atomic spacing: 0.256 nm; site area: 0.05676 nm2
RESULTS
xs: 20.00 um; L/(2xs): 0.5000; tanh: 0.46212
Excess F tau - n_eq: 5.00e+10 cm^-2
Arrival flux F: 1.050e+15 cm^-2 s^-1
Equivalent vapour pressure at T: 8.25e-06 Torr
D/(k xs): 2.0000; kinetic length D/k: 40.00 um
Speed divisor, blocked step: 1.92423
Perfect-sink speed: 524.56 nm/s
Finite-k speed, formula: 272.61 nm/s
Finite-k speed, hopping balance: 272.61 nm/s
Finite-k speed converted: 16.356 um/min
Centre density excess / n_eq: 0.02696
Edge density excess / n_eq: 0.02402
Speed / full net-supply speed, perfect sink: 0.9242
Speed / full net-supply speed, finite k: 0.4803
k that halves the speed: 0.9242 cm/s
Hopping scale D/spacing, well above the thermal attachment velocity: 1.562e+05 cm/s
Divisor minus 1 if k were D/spacing: 5.92e-06
kT ln(D/(k spacing)), an overestimate of the extra barrier: 1.237 eV
Divisor at L = 2 um: 1.0999
Divisor at L = 20 um: 1.9242
Divisor at L = 200 um: 2.9998
Narrow-limit estimate at L = 2 um: 1.1000
Wide-limit divisor: 3.0000
NEGLECTED EFFECTS
Side coefficients 0.5 and 1.5 cm/s, speed: 266.31 nm/s
Speed change from these unequal sides, while the spacing stays equal: -2.31 %
Divisor, alternating 10 and 30 um terraces: 1.9814
Step-motion parameter v xs/D: 1.36e-05
Relative speed shift from step motion, equal k on both sides only: 2.3e-10
Time for a step to cross one terrace: 73.4 s
Equilibrium adatom coverage: 5.68e-04
Assumed step energy: 0.10 eV per atomic spacing
Island nucleation barrier at centre: 9.89 eV
log10(expected islands per L x L per crossing), uncertain by a few units: -23
Assumed sublimation energy: 3.5 eV
Heating that cancels the supersaturation: 1.73 K
T / rough melting temperature (1360 K): 0.88
success
```
